The Sternheimer equation for ultrasoft pseudopotentials and its two projectors

A linear-response phonon calculation solves a linear system for each occupied orbital and builds the change of the density from the solutions. With ultrasoft pseudopotentials two decisions must be made in the code. Which projector, P_c or its adjoint, acts on the right-hand side? And is the solution the whole change of the orbital, or must something be added before the density is formed? In the model computed below, the wrong projector changes the orbital response by 6 to 34 percent, even after the solution has been projected with P_c, and leaving out the addition spoils the density-matrix response by about half its norm.

The algebra uses atomic units; numbers are in eV and Å. A prime or a d means the derivative with respect to one ionic displacement λ, taken at λ = 0. The basis does not move with the ions, as with plane waves.

**1. One orbital, no overlap operator**

Let Hψ = εψ with <ψ|ψ> = 1. Differentiating gives

(H − ε)dψ = −(dH − dε)ψ.

Contracting with ψ makes the left side vanish, because <ψ|(H − ε) = 0. Hence dε = <ψ|dH|ψ>, and

(H − ε)dψ = −(1 − |ψ><ψ|)dH ψ.

The projector is Hermitian, so there is no choice to make. A component of dψ along ψ drops out of the left side, so the equation leaves it free. Normalization makes it imaginary, which is a change of phase.

Limit: if dH is a constant c, the right side is −c(ψ − ψ) = 0. The energy shifts by c and the orbital does not respond, as it should.

**2. One orbital with overlap, in two dimensions**

Ultrasoft orbitals obey Hψ = εSψ and <ψ|S|ψ> = 1, with S Hermitian and positive definite. Take two real basis vectors and

ψ = (1, 0), S = [[1, s], [s, 1]], |s| < 1.

The eigenvalue equation fixes the first column of H, and Hermiticity its first row:

H = [[ε, εs], [εs, h]], H − εS = [[0, 0], [0, h − ε]].

Define P_c = 1 − |ψ><ψ|S. Since <ψ|S = (1, s),

P_c = [[0, −s], [0, 1]], P_c† = [[0, 0], [−s, 1]].

Now S also depends on λ. With v = (dH − ε dS)ψ = (v₁, v₂), the differentiated eigenvalue equation is

(H − εS)dψ = −(v − dε Sψ).

Contraction with ψ gives dε = <ψ|v> = v₁. As Sψ = (1, s), the right side becomes

−(v₁ − v₁, v₂ − s v₁) = −(0, v₂ − s v₁) = −P_c†v.

The adjoint has appeared by itself. With P_c instead, the right side would be −(−s v₂, v₂). The first row of the system would then read 0 = s v₂, which has no solution unless s v₂ = 0.

The two projectors have different tasks. P_c produces multiples of (−s, 1), which are orthogonal to ψ in the S metric: −s + s = 0. Its adjoint produces multiples of (0, 1), which are orthogonal to ψ in the ordinary sense. The first kind of vector is the projected part P_c dψ of the orbital response; a component along ψ, fixed by normalization through 2<ψ|S|dψ> = −<ψ|dS|ψ>, comes in addition. The second kind is what H − εS can deliver.

Limit: for s → 0 both matrices become [[0, 0], [0, 1]], the Hermitian projector of section 1. The vector v still contains −ε dS ψ, so the equation of section 1 returns when dS = 0 as well.

**3. Many occupied orbitals**

Let ψ_n be the full set of eigenvectors, Hψ_n = ε_n Sψ_n with <ψ_m|S|ψ_n> = δ_mn. The N lowest are occupied (indices i, j) and are separated by a gap from the others (index c). Assume that the occupied orbitals can be followed differentiably in λ. Define

P_v = Σ_j |ψ_j><ψ_j|S, P_c = 1 − P_v,
P_c† = 1 − Σ_j S|ψ_j><ψ_j|.

Orthonormality gives P_v² = P_v, hence P_c² = P_c. It also gives P_cψ_j = 0 and P_c†Sψ_j = Sψ_j − Sψ_j = 0. Both operators can be moved through the projector at the price of an adjoint:

SP_c = S − Σ_j S|ψ_j><ψ_j|S = P_c†S,
HP_c = H − Σ_j ε_j S|ψ_j><ψ_j|S = P_c†H.

The second line uses Hψ_j = ε_j Sψ_j for HP_c, and <ψ_j|H = ε_j<ψ_j|S for P_c†H.

Differentiate Hψ_i = ε_i Sψ_i and write v_i = (dH − ε_i dS)ψ_i:

(H − ε_i S)dψ_i = −v_i + dε_i Sψ_i.

Contraction with ψ_i gives dε_i = <ψ_i|v_i>. Now apply P_c†. On the right the last term vanishes, because P_c†Sψ_i = 0. On the left, P_c†(H − ε_i S) = (H − ε_i S)P_c. Therefore

(H − ε_i S)Δψ_i = −P_c†(dH − ε_i dS)ψ_i, with Δψ_i = P_c dψ_i.

This is the Sternheimer equation. Its unknown is the projected response Δψ_i. The full derivative dψ_i does not in general satisfy it, as section 4 shows.

To see that the solution is unique, write Δψ_i = Σ_c a_c ψ_c, which is the general vector with P_vΔψ_i = 0. Contract the equation with ψ_c. The left side gives (ε_c − ε_i)a_c. On the right, P_cψ_c = ψ_c implies <ψ_c|P_c†v_i> = <ψ_c|v_i>. So

a_c = −<ψ_c|v_i>/(ε_c − ε_i).

The gap keeps the denominators away from zero. Without a gap, as in a metal, this form fails and partial occupations have to be treated.

With P_c on the right, two things go wrong. First, <ψ_i|P_c v_i> is in general not zero, while <ψ_i|(H − ε_i S) = 0, so the system has no solution. Secondly, suppose the system is made solvable with the shifted operator A_i introduced below and the result is projected with P_c. The shift term vanishes on contraction with ψ_c, so the coefficients become −<ψ_c|P_c v_i>/(ε_c − ε_i), where

<ψ_c|P_c v_i> = <ψ_c|v_i> − Σ_j <ψ_c|ψ_j><ψ_j|S|v_i>.

The ordinary overlaps <ψ_c|ψ_j> need not vanish, since these orbitals are orthogonal only through S. The final projection does not repair the error.

The projectors coincide if and only if S maps the occupied space into itself. To show this, let D = Σ_j |ψ_j><ψ_j|. Then P_c = P_c† means DS = SD. If this holds, Sψ_j = SDSψ_j = DSSψ_j, which is an occupied vector. Conversely, let S preserve the occupied space. Being Hermitian, it also preserves the ordinary orthogonal complement, where D is zero. On the occupied space DSψ_j = ψ_j, so D is the inverse of S there and commutes with it.

In practice the operator H − ε_i S is singular. Replace it by

A_i = H − ε_i S + α Σ_j S|ψ_j><ψ_j|S.

For x = Σ_n x_n ψ_n,

<x|A_i|x> = Σ_j (ε_j − ε_i + α)|x_j|² + Σ_c (ε_c − ε_i)|x_c|².

This is positive for every nonzero x if α > ε_N − ε_1. Contracting A_i x = −P_c†v_i with an occupied ψ_j gives (ε_j − ε_i + α)x_j = 0. The occupied part of the solution is zero, the added term then contributes nothing, and the result is Δψ_i for any such α.

Limit: let S = σ(λ)·1 and keep H fixed. Then ψ_i = φ_i/√σ with fixed φ_i, and dψ_i = −(dσ/2σ)ψ_i, which P_c removes. The equation agrees: v_i = −ε_i dσ ψ_i is proportional to Sψ_i, and P_c† annihilates it. The orbital changes although Δψ_i = 0.

**4. What has to be added**

The occupied part of the derivative is P_v dψ_i = Σ_j ψ_j c_ji, with c_ji = <ψ_j|S|dψ_i>. Differentiating <ψ_j|S|ψ_i> = δ_ji gives

c_ji + c_ij* = −<ψ_j|dS|ψ_i>.

For j ≠ i, contract the differentiated eigenvalue equation with ψ_j. The result is (ε_j − ε_i)c_ji = −<ψ_j|v_i>, so for different energies

c_ji = <ψ_j|v_i>/(ε_i − ε_j).

Inserting the full dψ_i into the Sternheimer equation therefore leaves the residual (left side minus right side)

Σ_j (ε_j − ε_i)c_ji Sψ_j = −Σ_{j≠i} Sψ_j <ψ_j|v_i>.

The separate c_ji are not needed for the density matrix D = Σ_i |ψ_i><ψ_i|. Its derivative is

dD = Σ_i (|dψ_i><ψ_i| + |ψ_i><dψ_i|)
= Σ_i (|Δψ_i><ψ_i| + |ψ_i><Δψ_i|) + Σ_ij |ψ_j>(c_ji + c_ij*)<ψ_i|,

where i and j were exchanged in the Hermitian conjugate term. The normalization condition turns this into

dD = Σ_i (|Δψ_i><ψ_i| + |ψ_i><Δψ_i|) − D dS D.

Energy differences between occupied levels have dropped out. The last term is the required addition. It restores the electron number: since DSD = D, Tr(dD S) = −Tr(D dS), and this cancels the other part of d Tr(DS).

Limit: fill all states of a finite basis. Then P_c = 0 and Δψ_i = 0. Completeness reads DS = 1, so D = S⁻¹, whose derivative is −S⁻¹ dS S⁻¹ = −D dS D. The whole response is the added term.

An ultrasoft density has the form n(r) = Tr[D K(r)], per spin channel, where K(r) includes the augmentation charge. The product rule gives dn = Tr[dD K] + Tr[D dK]. In a self-consistent calculation, dH must contain the potential induced by dn, including its effect on the nonlocal coefficients. The Sternheimer equation and dn are then iterated together. The derivation above takes the total dH as given.

**5. The second derivative of the band energy**

Let H(λ) and S(λ) be prescribed, with one electron per orbital, and let E = Σ_i ε_i. With W = Σ_i ε_i|ψ_i><ψ_i| = DHD,

E' = Σ_i <ψ_i|H' − ε_i S'|ψ_i> = Tr(DH') − Tr(WS').

Another derivative requires W' = D'HD + DH'D + DHD'. Here HD = SW, so D'HD = D'SW. Insert D' from section 4 and use <ψ_i|SW = ε_i<ψ_i|, <Δψ_i|SW = 0 and DSW = W:

D'HD = Σ_i ε_i|Δψ_i><ψ_i| − DS'W.

The term DHD' is its adjoint. Thus

W' = Σ_i ε_i(|Δψ_i><ψ_i| + |ψ_i><Δψ_i|) − DS'W − WS'D + DH'D.

The traces follow:

Tr(D'H') = 2Re Σ_i <Δψ_i|H'|ψ_i> − Tr(DS'DH'),
Tr(W'S') = 2Re Σ_i ε_i<Δψ_i|S'|ψ_i> − 2Tr(DS'WS') + Tr(DS'DH').

Cyclic permutation was used to combine equal traces. Moreover Tr(DS'WS') = Σ_ij ε_j|<ψ_i|S'|ψ_j>|², and exchanging i and j allows ε_j to be written as ε_i. Subtracting the traces gives

E'' = Σ_i <ψ_i|H'' − ε_i S''|ψ_i>
+ 2Re Σ_i <Δψ_i|H' − ε_i S'|ψ_i>
− 2Re Σ_ij <ψ_i|S'|ψ_j><ψ_j|H' − ε_i S'|ψ_i>.

The last line is the overlap term. It vanishes for S' = 0. If S does not depend on λ at all, S'' drops out too, and only the terms in H'' and H' remain.

Limit: if all atoms move together, the Hamiltonian is merely translated, the energies stay fixed, and the three lines must add to zero.

**6. Numbers from a model crystal**

The model is a one-dimensional cell of length 5 Å with atoms A at 1.2 Å and B at 3.1 Å. Each has a Gaussian well, of depth 20 eV for A and 12 eV for B, with width 0.5 Å. Each also has an even and an odd normalized projector β_p, of width 0.35 Å, which add

Σ_p |β_p>h_p<β_p| to H and Σ_p |β_p>q_p<β_p| to S.

For A, h = (4, −3) eV and q = (0.8, 0.5); for B, h = (2, 3) eV and q = (−0.3, 0.6). The output labels h as D. At k = 0.25 × 2π/(5 Å), with 41 plane waves, the three occupied levels are −6.488, −3.297 and 2.375 eV. The next lies 7.28 eV higher. All three A_i are positive definite for α > 2.375 + 6.488 = 8.863 eV; twice this value was used. A direct solve needs only ε_j − ε_i + α ≠ 0 for all occupied i and j.

Atom A is displaced. In the norm √<x|S|x>, the Sternheimer solutions for bands 1 to 3 have sizes 0.099, 0.252 and 0.620 Å⁻¹. They agree with P_c applied to finite differences of the eigenvectors to about 10⁻¹⁰ Å⁻¹.

For band 1 the full derivative, with its phase fixed by a real <ψ_1|S|ψ_1(λ)>, has size 0.519 Å⁻¹. The two parts of dψ_1 are orthogonal in the S metric, so the occupied part has size

√(0.519² − 0.099²) = 0.51 Å⁻¹.

Most of this derivative therefore lies outside the Sternheimer solution Δψ_1. Inserting the full derivative into the equation leaves a residual of 3.04 eV/Å, produced by its components along the other occupied orbitals, against a right side of 4.15 eV/Å (both ordinary Euclidean norms).

With P_c wrongly placed on the right, |<ψ_i|right side>| is 0.075, 0.728 and 0.618 eV/Å instead of zero. After solving with the shifted operator and projecting, the errors relative to the correct Δψ_i are 34, 6 and 13 percent. Band 1 has the smallest violation and the largest relative error. There is no contradiction: the violation measures the contraction with ψ_i, while the error comes from the contractions with the unoccupied ψ_c and is divided by the size of Δψ_i, which is smallest for band 1. The absolute errors are 0.034, 0.016 and 0.081 Å⁻¹, largest for band 3.

The density-matrix response has Frobenius norm 0.864 Å⁻¹. Omitting −D dS D produces an error of norm 0.479 Å⁻¹, or 55 percent of that.

The three lines of E'' give

6.175 − 15.309 + 8.070 = −1.063 eV/Å² (rounded from the unrounded sum),

which is −0.01094 hartree/bohr². A finite difference of the band energies gives the same −1.063 eV/Å². Without the overlap term the result would be −9.133 eV/Å². For a rigid shift of both atoms the terms are 19.398, −20.436 and 1.039 eV/Å², and their sum vanishes to rounding error.

The negative E'' does not signal an unstable crystal. It is one electronic contribution at one k point, without self-consistency or ion-ion repulsion, so no phonon frequency can be read from it. The numerical check below compares the orbital response, the density-matrix response and E'' with finite differences.

Values computed for the example and the checks

```
cell length: 5.0 A; k = 0.25 x 2pi/cell; plane waves: 41
positions of A, B: 1.2  3.1 A
well depths of A, B: -20.0  -12.0 eV; well width: 0.5 A
projector width: 0.35 A
D (even, odd) atom A: 4.0  -3.0 eV; atom B: 2.0  3.0 eV
q (even, odd) atom A: 0.8  0.5; atom B: -0.3  0.6
smallest eigenvalue of S: 0.70000
occupied band energies: -6.48821  -3.29747  2.37498 eV
gap to the next band at this k: 7.28049 eV
shift alpha: 17.72638 eV
spectral norm of P_c - P_c^dagger: 0.26222
spectral norm of S P_c - P_c S: 0.41642
--- response to moving atom A, bands 1 to 3 ---
d eps, formula: -1.80729  1.07419  0.57688 eV/A
d eps, finite difference: -1.80729  1.07419  0.57688 eV/A
S-norm of Delta psi, Sternheimer: 0.09873  0.25193  0.62034 1/A
S-norm of P_c dpsi, finite difference: 0.09873  0.25193  0.62034 1/A
largest S-norm of their difference: 1.1e-10 1/A
S-norm of full dpsi: 0.51896  0.65709  0.96592 1/A
norm of right side: 4.15137  6.25080  14.70974 eV/A
residual norm with full dpsi: 3.03828  2.39158  6.98440 eV/A
diagonal <psi_i|dS|psi_i>: 0.15947  -0.19645  0.02023 1/A
diagonal c_ii, finite difference: -0.07974  0.09822  -0.01012 1/A
|c_12|, |c_21|, |<psi_1|dS|psi_2>|: 0.54758  0.43119  0.12516 1/A
--- P_c used wrongly on the right side ---
|<psi_i|right side>|, wrong projector: 0.07545  0.72808  0.61776 eV/A
largest |<psi_j|right side>|, correct: 3.4e-15 eV/A
relative error of Delta psi, wrong projector: 34.131  6.189  13.085 percent
--- density matrix response (Frobenius norms) ---
norm of dD: 0.86424 1/A
error with the dS term: 2.4e-10 1/A
error without the dS term: 0.47876 1/A
--- second derivative of the band energy, atom A ---
explicit second-order term: 6.17515 eV/A^2
Sternheimer term: -15.30850 eV/A^2
overlap term: 8.07031 eV/A^2
sum: -1.06304 eV/A^2
finite difference: -1.06304 eV/A^2
sum in atomic units: -0.010940 hartree/bohr^2
--- rigid shift of both atoms ---
explicit, Sternheimer, overlap terms: 19.39762  -20.43615  1.03853 eV/A^2
magnitude of their sum: 2.8e-13 eV/A^2
```
